# Electron-count errors from density-matrix truncation: chemical-potential correction and density rescaling, part 1

(Sections cited here and not found follow in the second part.)

## First half: which energy does the correction repair?

Q: I drop the small elements of a density matrix, and the electron count moves by $\Delta N$. I am advised to report $E-\mu\,\Delta N$ instead of $E$. First of all, why should discarding small off-diagonal elements change the number of electrons?

A: Because the basis functions overlap. Take real orbitals, a closed shell and a fixed basis with overlap matrix $S$. Let $P$ be the density matrix of one spin, so that both spins together give

$$N=2\,\mathrm{Tr}(PS)=2\sum_{ab}P_{ab}S_{ab}.$$

The last form uses the symmetry of $S$. Truncation replaces $P$ by $P+X$, where $X_{ab}=-P_{ab}$ for a dropped element and $X_{ab}=0$ for a kept one. Both members of a symmetric pair are dropped together, so $X$ is symmetric. The count changes by

$$\Delta N=2\,\mathrm{Tr}(XS)=-2\sum_{\rm dropped}P_{ab}S_{ab}.$$

An element contributes if the overlap reaches further than the kept pattern. In an orthonormal basis $S_{ab}=0$ for $a\ne b$, so $\Delta N=0$ as long as the diagonal is kept. The energy can still change, because the Hamiltonian may have elements where $P$ was cut. A correct electron count is therefore no proof of a correct energy.

Q: My energy is self-consistent. The interaction is quadratic in the density, so I don't trust an argument made for a sum of orbital energies.

A: Then let us use an energy with such a term. Each orbital $a$ carries a Mulliken charge, and a repulsion $U$ penalises its departure from one electron:

$$E[P]=2\,\mathrm{Tr}(Ph)+\frac U2\sum_a(q_a-1)^2,\qquad q_a=2\sum_bP_{ab}S_{ab}.$$

Here $h$ is the one-electron matrix. This is a mean-field model. Under $P\to P+X$ the charges change by $\delta q_a=2\sum_bX_{ab}S_{ab}$. Expanding the square gives, with nothing neglected,

$$E[P+X]-E[P]=2\,\mathrm{Tr}(Xh)+U\sum_a(q_a-1)\delta q_a+\frac U2\sum_a\delta q_a^2 .$$

Insert $\delta q_a$ in the middle term:

$$U\sum_a(q_a-1)\delta q_a=2U\sum_{ab}(q_a-1)X_{ab}S_{ab}=U\sum_{ab}(q_a+q_b-2)X_{ab}S_{ab}.$$

The second equality averages the sum with its copy in which $a$ and $b$ are exchanged, which is allowed because $X$ and $S$ are symmetric. The linear terms now combine into

$$2\,\mathrm{Tr}(XF),\qquad F_{ab}=h_{ab}+\frac U2(q_a+q_b-2)S_{ab}.$$

So $F$ is half the derivative of $E$ with respect to $P$. The double counting of the interaction matters for the value of $E$, but the linear change contains the full mean-field matrix $F$.

Q: Good. The first-order error is $2\,\mathrm{Tr}(XF)$. Where does $\mu$ come in?

A: Go to the orbitals of the converged solution. They satisfy

$$FC=SC\varepsilon,\qquad C^TSC=1,$$

with $\varepsilon$ the diagonal matrix of orbital energies. The density matrix is $P=CfC^T$, where $f$ holds the occupations. From $C^TSC=1$ it follows that $CC^T=S^{-1}$. Define the error in the orbital representation by

$$\tilde X=C^TSXSC,\qquad\text{so that}\qquad C\tilde XC^T=S^{-1}SXSS^{-1}=X.$$

Then, by cyclic reordering of the trace,

$$2\,\mathrm{Tr}(XF)=2\,\mathrm{Tr}(\tilde X\,C^TFC)=2\sum_i\varepsilon_i\tilde X_{ii},\qquad \Delta N=2\sum_i\tilde X_{ii}.$$

Subtracting $\mu$ times the second from the first leaves

$$2\,\mathrm{Tr}(XF)-\mu\,\Delta N=2\sum_i(\varepsilon_i-\mu)\tilde X_{ii}.$$

Q: That is not zero. If truncation takes charge out of a deep orbital, subtracting $\mu$ per electron does not pay for it. Is the advice wrong?

A: For $E$ and a general truncation, it is. The sum vanishes if the occupation changes are confined to orbitals at $\varepsilon_i=\mu$, or if its terms happen to cancel. The correction works in general for the functional that $P$ makes stationary under one constraint, the electron number. At an electronic temperature $T$ that functional is the free energy

$$A[P]=E[P]-TS_{\rm el}[P],\qquad S_{\rm el}=-2k\,\mathrm{Tr}\,g(\rho),$$

$$g(x)=x\ln x+(1-x)\ln(1-x),\qquad \rho=C^TSPSC .$$

The factor 2 counts the spins, $k$ is Boltzmann's constant, and $\rho$ is the occupation matrix. At the solution $\rho=f$. For $P+X$, in the same orbitals, it is $f+\tilde X$. Its eigenvalues must lie between 0 and 1, since otherwise the entropy is undefined.

Q: You are about to differentiate the logarithm of a matrix. $\tilde X$ need not commute with $f$.

A: To first order the trace removes that difficulty. For a power $x^n$, the first-order change of $\mathrm{Tr}\,\rho^n$ is a sum of $n$ terms, each with $\tilde X$ in a different position. Cyclic reordering makes them equal, so the change is $n\,\mathrm{Tr}(\rho^{n-1}\tilde X)$. By linearity the same holds for polynomials, and by approximation with polynomials for a function that is smooth on the range of occupations:

$$\delta\,\mathrm{Tr}\,g(\rho)=\mathrm{Tr}[g'(\rho)\tilde X],\qquad g'(x)=\ln\frac{x}{1-x}.$$

Now require $\delta A-\mu\,\delta N=0$ for every symmetric $\tilde X$. Since $-TS_{\rm el}=2kT\,\mathrm{Tr}\,g(\rho)$, this reads

$$2\,\mathrm{Tr}\{\tilde X[\varepsilon+kT\,g'(\rho)-\mu]\}=0 .$$

The bracket must vanish. Thus $\rho$ is diagonal together with $\varepsilon$, and

$$kT\ln\frac{f_i}{1-f_i}=-(\varepsilon_i-\mu),\qquad f_i=\frac1{e^{(\varepsilon_i-\mu)/kT}+1}.$$

This is the Fermi function, with $\mu$ as the multiplier that fixes $N$.

Q: Show me how this disposes of the leftover sum.

A: The first-order change of the entropy term is

$$T\,\delta S_{\rm el}=-2kT\sum_i\ln\frac{f_i}{1-f_i}\,\tilde X_{ii}=2\sum_i(\varepsilon_i-\mu)\tilde X_{ii}.$$

That is the leftover sum itself. Therefore

$$\delta A=2\sum_i\varepsilon_i\tilde X_{ii}-2\sum_i(\varepsilon_i-\mu)\tilde X_{ii}=2\mu\sum_i\tilde X_{ii}=\mu\,\Delta N,$$

and the true form of the advice is

$$A[P+X]-\mu\,\Delta N=A[P]+O(X^2).$$

Moving charge among orbitals costs nothing to first order, because at equilibrium the energy gained is balanced by $T$ times the entropy gained. What remains is the cost of having the wrong number of electrons, which is $\mu$ per electron.

Q: "Second order" may still be large. What is the coefficient?

A: We need the second derivative of $\mathrm{Tr}\,g(f+t\tilde X)$ at $t=0$. The first derivative at any $t$ is $\mathrm{Tr}[g'(f+t\tilde X)\tilde X]$, so we need the first-order change of the matrix $g'$. For a power $x^n$ it has elements

$$\sum_{m=0}^{n-1}f_i^m\tilde X_{ij}f_j^{\,n-1-m}=\tilde X_{ij}\,\frac{f_i^n-f_j^n}{f_i-f_j},$$

by the sum of a finite geometric series. By linearity again, $g'$ changes by $\tilde X_{ij}(g'_i-g'_j)/(f_i-f_j)$, with $g'_i=g'(f_i)=-(\varepsilon_i-\mu)/kT$. The second-order part of $-TS_{\rm el}$ is half the second derivative times $2kT$:

$$kT\sum_{ij}\tilde X_{ij}^2\,\frac{g'_i-g'_j}{f_i-f_j}=\sum_{ij}\tilde X_{ij}^2\,\frac{\varepsilon_i-\varepsilon_j}{f_j-f_i}.$$

Adding the quadratic part of $E$ found earlier gives the leading error of the corrected free energy,

$$Q[X]=\sum_{ij}\tilde X_{ij}^2\,\frac{\varepsilon_i-\varepsilon_j}{f_j-f_i}+\frac U2\sum_a\delta q_a^2 .$$

For $i=j$, or for equal energies, the fraction is replaced by its limit $-1/(df/d\varepsilon)$. Differentiating the Fermi function gives $df/d\varepsilon=-f(1-f)/kT$, so the limit is $kT/[f_i(1-f_i)]$.

Q: Every term looks positive for $U\ge0$. Is that of use?

A: It gives a bound that holds beyond small $X$. The function $g'$ increases with $x$, so the entropy part of the second derivative is non-negative at every point of the straight line from $P$ to $P+X$, when evaluated in the eigenbasis of the occupation matrix at that point. The occupations stay within $[0,1]$ along the line if they do so at its ends. For $U\ge0$ the interaction part is non-negative too. A function with non-negative second derivative lies above its tangent, and the slope at the start is $\mu\,\Delta N$. Hence

$$A[P+X]-\mu\,\Delta N\ge A[P].$$

The $\mu$ in this bound is that of the untruncated solution. The bound needs an energy that is convex in $P$, as this model is for $U\ge0$; with exchange or exchange-correlation terms it is not guaranteed.

Q: Let me see it work on a case where it could disappoint.

A: Take an open chain of 40 orbitals with 40 electrons and round parameters. With $d=|a-b|$, let

$$S_{ab}=0.3^{\,d},\qquad h_{ab}=\tfrac12(e_a+e_b)S_{ab}+t\,0.3^{\,d-1}\ \ (d>0),\qquad h_{aa}=e_a .$$

The site energies $e_a$ alternate between $-4.5$ and $-5.5$ eV, $t=-0.5$ eV and $U=1$ eV. The smearing is deliberately large, $kT=0.5$ eV, or about 5800 K. The solution has $\mu=-4.680$ eV and occupations from 0.092 to 0.906.

Drop all elements of the converged $P$ beyond second neighbours. Then $\Delta N=0.0724$, and

$$\mu\,\Delta N=(-4.680\ \text{eV})(0.0724)=-0.339\ \text{eV}.$$

Relative to the untruncated free energy of the same model, the raw error is $-0.230$ eV. The corrected error is

$$-0.230+0.339=0.109\ \text{eV}.$$

Q: You have halved it. I had hoped for more.

A: The cut is severe. The formula for $Q[X]$ predicts 0.101 eV, so most of what is left is the second-order term, and the remaining 0.007 eV is of higher order. Longer ranges do better. Beyond third neighbours the raw error of 0.0416 eV falls to 0.0126 eV. Beyond fourth neighbours 0.00361 eV falls to 0.00085 eV.

For all three cuts, finite differences in the size of $X$ tested both the slope $\mu\,\Delta N$ and the curvature $Q[X]$. The bound was tested at the full cuts. The values are in the numerical output.

Q: Could the correction ever make matters worse?

A: Yes. To second order the raw error is $\mu\,\Delta N+Q$ and the corrected one is $Q$. If $\mu\,\Delta N$ lies between $-2Q$ and 0, the raw error is the smaller in magnitude, because two errors partly cancel. That cancellation depends on the zero of energy. Replace $h$ by $h+wS$, with $w$ a constant energy. Then $F$ becomes $F+wS$, every $\varepsilon_i$ and $\mu$ rise by $w$, and $P$ is unchanged. The raw error changes by $w\,\Delta N$, and so does $\mu\,\Delta N$. The corrected error does not depend on $w$, while the raw error can be given any value by choosing $w$.

Q: And if I had followed the original advice and left the entropy out?

A: For the cut beyond second neighbours, $E-\mu\,\Delta N$ is wrong by $-0.144$ eV relative to the untruncated $E$. The first-order sum $2\sum_i(\varepsilon_i-\mu)\tilde X_{ii}$ is also $-0.144$ eV, so nearly all of the error is the part that the correction was supposed to remove.

Q: But beyond third neighbours your output gives 0.0126 eV for both $E-\mu\,\Delta N$ and $A-\mu\,\Delta N$. There the entropy made no difference.

A: At that one cut the total entropy change nearly vanishes: the raw errors of $A$ and $E$ differ by only 0.00003 eV. The first-order part of $-T\,\Delta S_{\rm el}$ is $-0.0126$ eV, and the higher orders cancel it. The two errors still follow different laws. If half of the dropped part were restored, the leading-order formulas would give about 0.0063 eV for $E-\mu\,\Delta N$, which is linear in $X$, and about 0.0032 eV for $A-\mu\,\Delta N$, which is quadratic.

## Second half: rescaling, self-consistency and zero temperature

Q: Before I raise the alternative, remind me what we have.

A: $P$ is the converged one-spin density matrix, $S$ the overlap and $X$ the truncation error. The count is $N=2\,\mathrm{Tr}(PS)$, and its error is $\Delta N=2\,\mathrm{Tr}(XS)$. The mean-field matrix $F$ is half the derivative of the energy $E$. Its orbitals have energies $\varepsilon_i$ and occupations $f_i$, and $\tilde X$ is $X$ written in those orbitals. The charges are $q_a$, their changes $\delta q_a$, and $U$ is the on-site repulsion. With $A=E-TS_{\rm el}$ we found

$$A[P+X]=A[P]+\mu\,\Delta N+Q[X]+O(X^3),$$

$$Q[X]=\sum_{ij}\tilde X_{ij}^2\,\frac{\varepsilon_i-\varepsilon_j}{f_j-f_i}+\frac U2\sum_a\delta q_a^2,$$

where the fraction becomes $kT/[f_i(1-f_i)]$ for equal energies. For $E$ alone, subtracting $\mu\,\Delta N$ leaves the first-order error $2\sum_i(\varepsilon_i-\mu)\tilde X_{ii}$.

Q: My alternative is simpler. I multiply the truncated density matrix by a number that restores $N$. Then there is no $\Delta N$ to correct for.

A: Let us see what that does. The factor is $c=N/(N+\Delta N)$, and the total departure from the converged matrix is

$$c(P+X)-P=cX-(1-c)P .$$

Since $1-c=\Delta N/(N+\Delta N)=c\,\Delta N/N$, this equals

$$cY,\qquad Y=X-\frac{\Delta N}{N}P .$$

The count of $Y$ is $2\,\mathrm{Tr}(YS)=\Delta N-(\Delta N/N)N=0$. Now put $cY$ in place of $X$ in the expansion of $A$. The linear term is $\mu$ times zero, so

$$A[c(P+X)]=A[P]+c^2Q[Y]+O(X^3)=A[P]+Q[Y]+O(X^3).$$

The last step uses $c^2=1+O(X)$, while $Q[Y]$ is already of second order. Rescaling thus removes the first-order error of the free energy as well. For $U\ge0$, and with occupations still in $[0,1]$, the result is again an upper bound on $A[P]$, by the same tangent argument with zero count error.

Q: Then why bother with $\mu$? The two recipes agree.

A: They agree to first order and for $A$. At second order one has $Q[X]$ and the other $Q[Y]$, and for a general error matrix either can be the smaller; for the cuts by distance in this chain $Q[Y]$ is the smaller each time. Consider the part that rescaling adds. If $P$ itself is multiplied by $1+\eta$, with $\eta$ a small number, the error matrix is $\eta P$. In the orbitals it is diagonal with elements $\eta f_i$, and the charges change by $\eta q_a$. The second-order cost is $\eta^2Q[P]$, where

$$Q[P]=\sum_i f_i^2\,\frac{kT}{f_i(1-f_i)}+\frac U2\sum_aq_a^2=kT\sum_i\frac{f_i}{1-f_i}+\frac U2\sum_aq_a^2 .$$

From the Fermi function, $f_i/(1-f_i)=e^{(\mu-\varepsilon_i)/kT}$. For a level at fixed depth below $\mu$ this grows exponentially on cooling. A nearly full orbital has almost no room for a relative change of its occupation. If $c>1$, rescaling pushes any occupation of the truncated matrix that exceeds $1/c$ above one, and the free energy is then undefined.

In the warm chain $Q[P]=77.2$ eV, a value confirmed by finite differences. For the cut beyond second neighbours, $\eta=-\Delta N/N$ has magnitude $0.0724/40=0.00181$, so the pure scaling cost is

$$(0.00181)^2(77.2\ \text{eV})=0.00025\ \text{eV}.$$

This is small here, because the smearing is large and the count error is a small fraction of $N$.

Subtracting $\mu\,\Delta N$ and rescaling the density matrix both remove the first-order error of the free energy $A$, but subtracting $\mu\,\Delta N$ does not in general do so for $E$ alone. It remains to compare the two recipes in the chain, and to treat rescaling without the entropy, truncation in every self-consistency cycle, and zero temperature.
